# Why thermal oxidation removes carbon vacancies from 4H-SiC, and how deep: test program

```python
"""Carbon-vacancy removal in 4H-SiC by interstitials injected during oxidation.

Result under test: for immobile vacancies of density N and an injected dose
Q = q*sqrt(t), the sharp recombination front lies at
    s = 2*alpha*sqrt(D*t),  alpha*exp(alpha**2) = beta = Q/(2*N*sqrt(D*t)),
equivalently s = sqrt(2*D*t*W(2*beta**2)), W = Lambert function.
D: interstitial diffusivity; R: capture radius; k = 4*pi*R*D: capture rate;
lam = 1/sqrt(4*pi*R*N): decay length of interstitials ahead of the front.
The independent side integrates the full equations for both defects.
Simulation units: length sqrt(D*t_end), time t_end, concentration N.
"""
import numpy as np
from scipy.constants import Avogadro, Boltzmann, elementary_charge, zero_Celsius
from scipy.integrate import solve_ivp
from scipy.special import erf, lambertw


def front_alpha(beta):
    return np.sqrt(lambertw(2 * beta**2).real / 2)


def simulate(beta, kappa, length, cells=600, equilibrium_product=0.0):
    """Finite volumes; sigma=sqrt(time) removes the initial flux singularity."""
    dx = length / cells
    x = (np.arange(cells) + 0.5) * dx
    start = np.empty(2 * cells)
    start[0::2] = equilibrium_product
    start[1::2] = 1.0

    def rate(sigma, state):
        interstitial, vacancy = state[0::2], state[1::2]
        reaction = kappa * (interstitial * vacancy - equilibrium_product)
        flux = np.zeros(cells + 1)
        flux[1:-1] = -np.diff(interstitial) / dx
        result = np.empty_like(state)
        result[0::2] = 2 * sigma * (-np.diff(flux) / dx - reaction)
        result[1::2] = -2 * sigma * reaction
        result[0] += 2 * beta / dx
        return result

    solution = solve_ivp(rate, (0, 1), start, method="LSODA",
                         t_eval=[0.5, 1.0], lband=2, uband=2,
                         rtol=1e-7, atol=1e-11)
    assert solution.success
    return x, solution.y[0::2], solution.y[1::2]


def half_depth(x, vacancy):
    return np.interp(0.5, vacancy, x)


# Chosen model conditions, in cm, s and eV
temperature_C = 1300.0
time = 10 * 3600.0
oxide = 0.5e-4
N = 1e13
D = 1e-10
R = 0.5e-7
fraction = 1e-6
migration_energy = 4.0
attempt_rate = 1e13
hop = 0.31e-7
pair_energy = 10.0
density_oxide, density_SiC = 2.20, 3.21
mass_Si, mass_C, mass_O = 28.086, 12.011, 15.999

kT = Boltzmann * (temperature_C + zero_Celsius) / elementary_charge
n_oxide = density_oxide * Avogadro / (mass_Si + 2 * mass_O)
n_carbon = density_SiC * Avogadro / (mass_Si + mass_C)
released = n_oxide * oxide
dose = fraction * released
diffusion_length = np.sqrt(D * time)
beta = dose / (2 * N * diffusion_length)
alpha = front_alpha(beta)
front = 2 * alpha * diffusion_length
surface_C = np.sqrt(np.pi) * beta * N * erf(alpha)
capture = 4 * np.pi * R * D
lam = 1 / np.sqrt(4 * np.pi * R * N)
kappa = (diffusion_length / lam)**2
consumed = oxide * n_oxide / n_carbon
swept_fraction = consumed * surface_C / dose
vacancy_length = hop * np.sqrt(
    attempt_rate * np.exp(-migration_energy / kT) * time / 6)
equilibrium_product = n_carbon**2 * np.exp(-pair_energy / kT)
residual = equilibrium_product / surface_C

# Capture by an absorbing sphere: diffusion resistances of thin shells in series
radii = np.geomspace(R, 1e4 * R, 20001)
middle = (radii[1:] + radii[:-1]) / 2
shell_resistance = np.sum(np.diff(radii) / (4 * np.pi * D * middle**2))
assert abs(1 / shell_resistance / capture - 1) < 1e-3

# Full equations at the model conditions: finite front thickness is kept
x, u, w = simulate(beta, kappa, 6.0)
full_depth = half_depth(x, w[:, 1]) * diffusion_length
assert abs(full_depth - front) < lam

# Faster capture approaches the sharp front in the excess regime
x, u, w = simulate(beta, 25 * kappa, 6.0)
sharp_depth = half_depth(x, w[:, 1])
early_depth = half_depth(x, w[:, 0])
annihilated = np.sum(1 - w[:, 1]) * (x[1] - x[0]) / (2 * beta)
assert abs(sharp_depth / (2 * alpha) - 1) < 0.02
assert abs(early_depth / sharp_depth - 0.5) < 0.015
assert abs(annihilated / np.exp(-alpha**2) - 1) < 0.03
assert abs(u[0, 1] * N / surface_C - 1) < 0.02

# Starved regime: dose-limited depth and exponential tail ahead of the front
starved_beta, starved_kappa = 0.1, 4e4
x, u, w = simulate(starved_beta, starved_kappa, 0.4)
starved_depth = half_depth(x, w[:, 1])
starved_formula = 2 * front_alpha(starved_beta)
assert abs(starved_depth / starved_formula - 1) < 0.03
assert abs(starved_depth / (2 * starved_beta) - 1) < 0.03
tail_unit = 1 / np.sqrt(starved_kappa)
tail = (x > starved_depth + 4 * tail_unit) & (x < starved_depth + 7 * tail_unit)
tail_length = -1 / np.polyfit(x[tail], np.log(u[tail, 1]), 1)[0]
assert abs(tail_length / tail_unit - 1) < 0.05

# Reverse reaction: vacancy density follows mass action behind the front
test_product = 0.01
x, u, w = simulate(beta, kappa, 6.0, equilibrium_product=test_product)
inside = np.argmin(abs(x - 1.0))
assert abs(u[inside, 1] * w[inside, 1] / test_product - 1) < 0.02
assert w[inside, 1] < 0.01

um = 1e4
print(f"Temperature: {temperature_C:.0f} deg C")
print(f"Thermal energy kT: {kT:.4f} eV")
print(f"Oxidation time: {time / 3600:.0f} h")
print(f"Oxide thickness: {oxide * um:.2f} um")
print(f"Initial vacancy density N: {N:.2e} cm^-3")
print(f"Interstitial diffusivity D: {D:.2e} cm^2/s")
print(f"Capture radius R: {R * 1e7:.2f} nm")
print(f"Injected fraction f: {fraction:.1e}")
print(f"Mass density of oxide: {density_oxide:.2f} g/cm^3")
print(f"Mass density of SiC: {density_SiC:.2f} g/cm^3")
print(f"SiO2 formula-unit density: {n_oxide:.3e} cm^-3")
print(f"Carbon site density in SiC: {n_carbon:.3e} cm^-3")
print(f"Carbon released: {released:.3e} cm^-2")
print(f"Injected dose Q: {dose:.3e} cm^-2")
print(f"Vacancies removed per area N*s: {N * front:.3e} cm^-2")
print(f"N*s / released carbon: {N * front / released:.2e}")
print(f"Vacancy migration barrier (chosen): {migration_energy:.1f} eV")
print(f"Vacancy attempt rate (chosen): {attempt_rate:.1e} s^-1")
print(f"Vacancy hop length (chosen): {hop * 1e7:.2f} nm")
print(f"Vacancy diffusion length: {vacancy_length * 1e7:.1f} nm")
print(f"Capture coefficient k: {capture:.3e} cm^3/s")
print(f"Interstitial diffusion length: {diffusion_length * um:.2f} um")
print(f"Supply parameter beta: {beta:.2f}")
print(f"Front parameter alpha: {alpha:.4f}")
print(f"Sharp-front depth s: {front * um:.2f} um = {front * 10:.4f} mm")
print(f"Half-vacancy depth, full equations: {full_depth * um:.2f} um")
print(f"Decay length lambda: {lam * um:.2f} um")
print(f"lambda / s: {lam / front:.3f}")
print(f"Surface interstitial density: {surface_C:.3e} cm^-3")
print(f"Annihilated fraction of dose: {np.exp(-alpha**2):.4f}")
print(f"Dose-limited estimate Q/N: {dose / N * um:.1f} um")
print(f"SiC consumed: {consumed * um:.3f} um")
print(f"Consumed thickness / s: {consumed / front:.4f}")
print(f"Interface-swept flux / injected flux: {swept_fraction:.4f}")
print(f"Frenkel-pair energy (chosen): {pair_energy:.1f} eV")
print(f"Equilibrium product K: {equilibrium_product:.2e} cm^-6")
print(f"Mass-action vacancy residual at surface: {residual:.2e} cm^-3")
for trial in (1e-7, 1e-6, 1e-5):
    trial_beta = trial * released / (2 * N * diffusion_length)
    trial_alpha = front_alpha(trial_beta)
    print(f"f={trial:.0e}: beta={trial_beta:.2f}, "
          f"s={2 * trial_alpha * diffusion_length * um:.2f} um, "
          f"annihilated fraction={np.exp(-trial_alpha**2):.4f}")
print(f"Fast-capture test depth / formula: {sharp_depth / (2 * alpha):.4f}")
print(f"Depth ratio at quarter time: {early_depth / sharp_depth:.4f}")
print(f"Starved test beta: {starved_beta:.2f}")
print(f"Starved test depth / formula: {starved_depth / starved_formula:.4f}")
print(f"Tail length / lambda in starved test: {tail_length / tail_unit:.4f}")
print("OK")
```

It prints:

```
Temperature: 1300 deg C
Thermal energy kT: 0.1356 eV
Oxidation time: 10 h
Oxide thickness: 0.50 um
Initial vacancy density N: 1.00e+13 cm^-3
Interstitial diffusivity D: 1.00e-10 cm^2/s
Capture radius R: 0.50 nm
Injected fraction f: 1.0e-06
Mass density of oxide: 2.20 g/cm^3
Mass density of SiC: 3.21 g/cm^3
SiO2 formula-unit density: 2.205e+22 cm^-3
Carbon site density in SiC: 4.821e+22 cm^-3
Carbon released: 1.103e+18 cm^-2
Injected dose Q: 1.103e+12 cm^-2
Vacancies removed per area N*s: 6.402e+10 cm^-2
N*s / released carbon: 5.81e-08
Vacancy migration barrier (chosen): 4.0 eV
Vacancy attempt rate (chosen): 1.0e+13 s^-1
Vacancy hop length (chosen): 0.31 nm
Vacancy diffusion length: 29.7 nm
Capture coefficient k: 6.283e-17 cm^3/s
Interstitial diffusion length: 18.97 um
Supply parameter beta: 29.05
Front parameter alpha: 1.6871
Sharp-front depth s: 64.02 um = 0.0640 mm
Half-vacancy depth, full equations: 62.27 um
Decay length lambda: 3.99 um
lambda / s: 0.062
Surface interstitial density: 5.062e+14 cm^-3
Annihilated fraction of dose: 0.0581
Dose-limited estimate Q/N: 1102.5 um
SiC consumed: 0.229 um
Consumed thickness / s: 0.0036
Interface-swept flux / injected flux: 0.0105
Frenkel-pair energy (chosen): 10.0 eV
Equilibrium product K: 2.14e+13 cm^-6
Mass-action vacancy residual at surface: 4.22e-02 cm^-3
f=1e-07: beta=2.91, s=38.79 um, annihilated fraction=0.3518
f=1e-06: beta=29.05, s=64.02 um, annihilated fraction=0.0581
f=1e-05: beta=290.54, s=83.82 um, annihilated fraction=0.0076
Fast-capture test depth / formula: 0.9972
Depth ratio at quarter time: 0.4978
Starved test beta: 0.10
Starved test depth / formula: 0.9959
Tail length / lambda in starved test: 1.0018
OK
```
